# Lower bound on the effective mass of the lowest band: test program

```python
"""
Result under test: for H = p^2/2m + V(r), V real, local and periodic, the
lowest band E(k) has at k = 0 an inverse-mass tensor M (in units of 1/m_e)
whose eigenvalues lie in (0, 1]: the mass is never below the free mass.

Symbols: C = hbar^2/m_e in eV angstrom^2; G = reciprocal vectors (1/angstrom);
u0 = periodic ground state at k = 0, cell average of u0^2 equal to 1;
a potential is a list of (integers n, amplitude A in eV, phase t), each entry
standing for A*cos(G_n.r + t). Energies in eV, lengths in angstrom.
"""
from itertools import product
import numpy as np
from scipy.linalg import eigh, solve
from scipy import constants as sc

C = sc.hbar**2 / sc.m_e / sc.e * 1e20
rng = np.random.default_rng(7)


class Crystal:
    """Plane-wave Hamiltonian of a rectangular cell."""

    def __init__(self, lengths, terms, nmax):
        self.lengths = np.array(lengths, float)
        self.dim = len(lengths)
        self.n = np.array(list(product(range(-nmax, nmax + 1),
                                       repeat=self.dim)))
        self.G = 2 * np.pi * self.n / self.lengths
        diff = self.n[:, None, :] - self.n[None, :, :]
        self.V = np.zeros(diff.shape[:2], complex)
        for n, amp, phase in terms:
            n = np.array(n)
            self.V[np.all(diff == n, axis=2)] += amp / 2 * np.exp(1j * phase)
            self.V[np.all(diff == -n, axis=2)] += amp / 2 * np.exp(-1j * phase)

    def matrix(self, k):
        kinetic = C / 2 * np.sum((self.G + k)**2, axis=1)
        return self.V + np.diag(kinetic)

    def energy(self, k, band=0):
        return eigh(self.matrix(k), eigvals_only=True,
                    subset_by_index=[band, band])[0]

    def ground_state_on_grid(self, coeff, points):
        box = np.zeros((points,) * self.dim, complex)
        box[tuple((self.n % points).T)] = coeff
        u = np.fft.ifftn(box) * points**self.dim
        mean = u.mean()
        return u * np.conj(mean) / abs(mean)


def curvature(energy, direction, h):
    """Fourth-order second derivative of an even band, in units of C."""
    e0 = energy(0 * direction)
    d1 = energy(h * direction) - e0
    d2 = energy(2 * h * direction) - e0
    return (32 * d1 - 2 * d2) / (12 * h**2) / C


def tensor_from_bands(crystal, h=0.02):
    axes = np.eye(crystal.dim)
    M = np.diag([curvature(crystal.energy, e, h) for e in axes])
    for i in range(crystal.dim):
        for j in range(i):
            e = (axes[i] + axes[j]) / np.sqrt(2)
            M[i, j] = M[j, i] = (curvature(crystal.energy, e, h)
                                 - (M[i, i] + M[j, j]) / 2)
    return M


def tensor_from_states(crystal):
    """Second-order perturbation sum over all higher states at k = 0."""
    E, U = eigh(crystal.matrix(np.zeros(crystal.dim)))
    P = U[:, 1:].conj().T @ (crystal.G * U[:, :1])
    S = np.real(P.conj().T @ (P / (E[1:] - E[0])[:, None]))
    return np.eye(crystal.dim) - 2 * C * S, E, U[:, 0]


def tensor_from_density(crystal, u):
    """Minimum over phi of the cell average of u^2 |e + grad phi|^2."""
    points = u.shape[0]
    rho = np.fft.fftn(u**2) / u.size
    keep = np.any(crystal.n != 0, axis=1)
    n, G = crystal.n[keep], crystal.G[keep]
    diff = (n[:, None, :] - n[None, :, :]) % points
    A = (G @ G.T) * rho[tuple(np.moveaxis(diff, 2, 0))]
    source = 1j * G * rho[tuple((n % points).T)][:, None]
    phi = solve(A, source)
    return np.eye(crystal.dim) - np.real(source.conj().T @ phi)


# ---------------- three-dimensional worked example ----------------
cell = (4.0, 5.0, 6.0)
terms = [((1, 0, 0), 4.0, 0.0), ((0, 1, 0), 3.0, 0.0), ((0, 0, 1), 2.0, 0.0),
         ((1, 1, 0), 1.5, np.pi / 2), ((0, 1, 1), 1.0, 0.0)]
small, large = Crystal(cell, terms, 3), Crystal(cell, terms, 4)
M_bands = tensor_from_bands(small)
M_small, E_small, c_small = tensor_from_states(small)
M, E, c0 = tensor_from_states(large)
u0 = large.ground_state_on_grid(c0, 24)
assert np.max(abs(u0.imag)) < 1e-9 and u0.real.min() > 0
u0 = u0.real
mean_momentum = np.abs(c0)**2 @ large.G
assert np.max(abs(mean_momentum)) < 1e-9
assert E[1] - E[0] > 0.1
M_density = tensor_from_density(large, u0)
assert np.max(abs(M_bands - M_small)) < 1e-5
assert np.max(abs(M - M_small)) < 1e-4      # plane-wave cutoff
assert np.max(abs(M - M_density)) < 1e-4    # cutoff of phi
inverse_masses, axes = np.linalg.eigh(M)
masses = 1 / inverse_masses
band_eigs = np.linalg.eigvalsh(M_bands)
floor = (u0.min() / u0.max())**2
assert floor < band_eigs[0] and band_eigs[-1] < 1

ratios = []
for _ in range(30):
    k = rng.uniform(-1, 1, 3) * np.pi / np.array(cell)
    ratios.append((small.energy(k) - E_small[0]) / (C * k @ k / 2))
assert max(ratios) <= 1 + 1e-9 and min(ratios) >= floor

k_half = np.array([np.pi / cell[0] / 2, 0, 0])
rise = small.energy(k_half) - E_small[0]
free_rise = C * k_half @ k_half / 2
parabola = M[0, 0] * free_rise

print(f"hbar^2/m_e = {C:.4f} eV angstrom^2")
print("3D cell edges (angstrom):", *cell)
for n, amp, phase in terms:
    print(f"3D term n={n}: A={amp:.1f} eV, phase={np.degrees(phase):.0f} deg")
print(f"3D plane waves: {len(small.n)} and {len(large.n)}")
print(f"3D lowest energy at k=0: {E[0]:.4f} eV")
print(f"3D gap to next state at k=0: {E[1]-E[0]:.4f} eV")
print(f"3D u0 min, max on grid (rms 1): {u0.min():.4f}, {u0.max():.4f}")
for name, row in zip("xyz", M):
    print(f"3D M row {name} (1/m_e):", *[f"{v:.5f}" for v in row])
print(f"3D largest |M_bands-M_states|: {np.max(abs(M_bands-M_small)):.1e}")
print(f"3D largest |M_density-M_states|: {np.max(abs(M_density-M)):.1e}")
print("3D eigenvalues of M (1/m_e):", *[f"{v:.4f}" for v in inverse_masses])
print("3D principal masses (m_e):", *[f"{v:.4f}" for v in masses])
for j in range(3):
    print(f"3D axis of mass {masses[j]:.4f}:",
          *[f"{v:.3f}" for v in axes[:, j]])
print(f"3D along x: 1/M_xx = {1/M[0,0]:.4f} m_e")
print(f"3D along x: (M^-1)_xx = {np.linalg.inv(M)[0,0]:.4f} m_e")
print(f"3D lower bound min u0^2/max u0^2, grid estimate: {floor:.4f}")
print(f"3D (E(k)-E0)/free, 30 random k: {min(ratios):.4f} to {max(ratios):.4f}")
print(f"3D half way to x face: k = {k_half[0]:.4f} 1/angstrom")
print(f"   band rise {rise:.4f} eV, parabola {parabola:.4f} eV, "
      f"free {free_rise:.4f} eV")
print(f"   parabola error {100*(parabola/rise-1):.2f} percent of band rise")

# ---------------- one dimension: explicit mass formula ----------------
length = 5.0
unit = np.array([1.0])
print(f"1D period: {length:.1f} angstrom, V = A cos(2 pi x/a)")
for amp in (2.0, 8.0, 32.0):
    chain = Crystal((length,), [((1,), amp, 0.0)], 15)
    m_band = 1 / curvature(chain.energy, unit, 0.02)
    levels, vectors = eigh(chain.matrix(np.zeros(1)))
    u = chain.ground_state_on_grid(vectors[:, 0], 256).real
    assert u.min() > 0
    m_formula = np.mean(u**2) * np.mean(u**-2)
    assert abs(m_formula / m_band - 1) < 1e-4 and m_band > 1
    print(f"1D A={amp:.0f} eV: mass {m_band:.4f} (band), "
          f"{m_formula:.4f} (u0) m_e")
    if amp == 8.0:
        # energy identity for u = u0*f with an arbitrary periodic f
        x = np.arange(256) * length / 256
        q = 2 * np.pi * np.fft.fftfreq(256, length / 256)
        f = sum((rng.normal() + 1j * rng.normal())
                * np.exp(2j * np.pi * j * x / length) for j in range(-3, 4))
        k_test = 0.37

        def shifted_gradient(g):
            return np.fft.ifft(1j * (q + k_test) * np.fft.fft(g))

        V = amp * np.cos(2 * np.pi * x / length)
        left = np.mean(C / 2 * abs(shifted_gradient(u * f))**2
                       + (V - levels[0]) * abs(u * f)**2)
        right = np.mean(C / 2 * u**2 * abs(shifted_gradient(f))**2)
        assert abs(left / right - 1) < 1e-8
        third = 1 / curvature(lambda k: chain.energy(k, 2), unit, 0.005)
        assert 0 < third < 1
        print(f"1D A=8 eV, third band at k=0: mass {third:.4f} m_e")
        print(f"1D A=8 eV, gap from second to third band: "
              f"{levels[2]-levels[1]:.4f} eV")

# ---------------- random two-dimensional potentials ----------------
lightest, heaviest, trials = np.inf, 0.0, 60
for _ in range(trials):
    random_terms = [(n, rng.uniform(-6, 6), rng.uniform(0, 2 * np.pi))
                    for n in [(1, 0), (0, 1), (1, 1), (1, -1), (2, 0)]]
    eigs = np.linalg.eigvalsh(
        tensor_from_bands(Crystal((5.0, 5.0), random_terms, 3)))
    assert 0 < eigs[0] and eigs[-1] < 1 + 1e-5
    lightest = min(lightest, 1 / eigs[-1])
    heaviest = max(heaviest, 1 / eigs[0])
print(f"2D random potentials: {trials}, cell 5 x 5 angstrom, |A| < 6 eV")
print(f"2D lightest, heaviest mass: {lightest:.4f}, {heaviest:.4f} m_e")

# potential varying only along the diagonal: free mass across it
striped = Crystal((5.0, 5.0), [((1, 1), 6.0, 0.0)], 4)
eigs, vecs = np.linalg.eigh(tensor_from_bands(striped))
assert abs(eigs[1] - 1) < 1e-5 and eigs[0] < 0.99
assert abs(vecs[:, 1] @ np.array([1, 1])) < 1e-4
print(f"2D V = 6 eV cos(G_11.r): masses {1/eigs[1]:.4f} (V constant), "
      f"{1/eigs[0]:.4f} m_e")

# ---------------- nonlocal potential: the bound can fail ----------------
width, local_amp = 1.5, -1.0
chain = Crystal((length,), [((1,), local_amp, 0.0)], 10)


def nonlocal_energy(k, strength):
    beta = np.exp(-((chain.G[:, 0] + k[0]) * width)**2 / 2)
    H = chain.matrix(k) - strength * np.outer(beta, beta)
    return eigh(H, eigvals_only=True, subset_by_index=[0, 0])[0]


print(f"Nonlocal test: a={length:.1f}, width={width:.1f} angstrom, "
      f"A={local_amp:.0f} eV")
nonlocal_masses = []
for strength in (0.0, 3.0):
    mass = 1 / curvature(lambda k: nonlocal_energy(k, strength), unit, 0.01)
    nonlocal_masses.append(mass)
    print(f"   projector strength {strength:.0f} eV: mass {mass:.4f} m_e")
assert nonlocal_masses[0] > 1 and 0 < nonlocal_masses[1] < 1

print("ALL CHECKS PASSED")
```

Output:

```
hbar^2/m_e = 7.6200 eV angstrom^2
3D cell edges (angstrom): 4.0 5.0 6.0
3D term n=(1, 0, 0): A=4.0 eV, phase=0 deg
3D term n=(0, 1, 0): A=3.0 eV, phase=0 deg
3D term n=(0, 0, 1): A=2.0 eV, phase=0 deg
3D term n=(1, 1, 0): A=1.5 eV, phase=90 deg
3D term n=(0, 1, 1): A=1.0 eV, phase=0 deg
3D plane waves: 343 and 729
3D lowest energy at k=0: -1.8799 eV
3D gap to next state at k=0: 4.3405 eV
3D u0 min, max on grid (rms 1): 0.1839, 2.4895
3D M row x (1/m_e): 0.70952 -0.00385 0.00004
3D M row y (1/m_e): -0.00385 0.69378 -0.00389
3D M row z (1/m_e): 0.00004 -0.00389 0.76424
3D largest |M_bands-M_states|: 9.3e-07
3D largest |M_density-M_states|: 1.8e-06
3D eigenvalues of M (1/m_e): 0.6927 0.7104 0.7645
3D principal masses (m_e): 1.4436 1.4077 1.3081
3D axis of mass 1.4436: 0.223 0.973 0.053
3D axis of mass 1.4077: 0.975 -0.222 -0.017
3D axis of mass 1.3081: 0.005 -0.055 0.998
3D along x: 1/M_xx = 1.4094 m_e
3D along x: (M^-1)_xx = 1.4094 m_e
3D lower bound min u0^2/max u0^2, grid estimate: 0.0055
3D (E(k)-E0)/free, 30 random k: 0.4447 to 0.7045
3D half way to x face: k = 0.3927 1/angstrom
   band rise 0.3838 eV, parabola 0.4169 eV, free 0.5875 eV
   parabola error 8.63 percent of band rise
1D period: 5.0 angstrom, V = A cos(2 pi x/a)
1D A=2 eV: mass 1.2276 (band), 1.2276 (u0) m_e
1D A=8 eV: mass 6.3550 (band), 6.3550 (u0) m_e
1D A=8 eV, third band at k=0: mass 0.1572 m_e
1D A=8 eV, gap from second to third band: 3.4970 eV
1D A=32 eV: mass 1342.9476 (band), 1342.9462 (u0) m_e
2D random potentials: 60, cell 5 x 5 angstrom, |A| < 6 eV
2D lightest, heaviest mass: 1.0520, 12.0136 m_e
2D V = 6 eV cos(G_11.r): masses 1.0000 (V constant), 1.5308 m_e
Nonlocal test: a=5.0, width=1.5 angstrom, A=-1 eV
   projector strength 0 eV: mass 1.0557 m_e
   projector strength 3 eV: mass 0.4427 m_e
ALL CHECKS PASSED
```
